# Minimum sheet conductance of a thin ambipolar oxide film

## What the simple estimate gets wrong

A p-type oxide with a small gap cannot be switched off completely. When the gate removes the holes, electrons appear, and the film still conducts. A natural estimate of the residual sheet conductance takes the intrinsic density, the sum of the two mobilities and the thickness:

$$G_i=q\,n_i\,t\,(\mu_n+\mu_p).$$

For $n_i=1.3\times10^{13}$ cm$^{-3}$, $\mu_n+\mu_p=2$ cm$^2$/Vs and $t=20$ nm this gives about $8\times10^{-12}$ S. Called a minimum, the number misleads in two directions. If the mobilities are unequal, a flat-band film can conduct less than $G_i$. Acceptors in the film, or a drain bias above a few tens of millivolts, raise the lowest conductance the gate can reach. In a strongly doped film it can be several times $G_i$, and the excess could be blamed on a leakage path that does not exist. These notes derive the true floor, the first correction to it, and the opposite limit in which that correction fails.

## Assumptions and the intrinsic density

The carriers are band electrons and holes, non-degenerate and in equilibrium across the thickness. Let $E_F$ be the Fermi level, $E_c$ and $E_v$ the band edges, and $N_c$ and $N_v$ the effective densities of states. Then

$$n=N_c e^{-(E_c-E_F)/kT},\qquad p=N_v e^{-(E_F-E_v)/kT}.$$

In the product the Fermi level cancels, leaving the gap $E_g=E_c-E_v$:

$$np=N_cN_v e^{-E_g/kT}\equiv n_i^2,\qquad n_i=\sqrt{N_cN_v}\,e^{-E_g/2kT}.$$

With a gap of 0.7 eV and both density-of-states masses equal to $0.54\,m_0$, $N_c=N_v=9.96\times10^{18}$ cm$^{-3}$ at 300 K and $n_i=1.31\times10^{13}$ cm$^{-3}$. For these masses the stated density therefore corresponds to a gap near 0.7 eV; if both masses were $m_0$, the gap would be about 0.75 eV. Below, $n_i=1.3\times10^{13}$ cm$^{-3}$ is used.

Let $V_T=kT/q=25.85$ mV, and let $u$ be the electrostatic potential relative to the Fermi level in units of $V_T$, with its zero at the intrinsic point:

$$n=n_ie^{u},\qquad p=n_ie^{-u}.$$

A positive gate voltage raises $u$. The mobilities are taken as independent of density and depth.

## Leading order: the flat-band floor

If $u$ is uniform through the film, the sheet conductance is

$$G(u)=q n_i t\left(\mu_n e^{u}+\mu_p e^{-u}\right).$$

Setting the derivative to zero gives $\mu_ne^{u}=\mu_pe^{-u}$, so the minimum lies at

$$u^*=\tfrac12\ln\frac{\mu_p}{\mu_n}.$$

The second derivative equals $G$ itself, which is positive, so this is a minimum. There $e^{u^*}=\sqrt{\mu_p/\mu_n}$, and each of the two terms equals $\sqrt{\mu_n\mu_p}$. Hence

$$G_{\min}=2q n_i t\sqrt{\mu_n\mu_p},\qquad G(u)=G_{\min}\cosh(u-u^*).$$

At the minimum the two carriers contribute equally to the conductance, and the slower one is the more numerous.

To compare with the simple estimate, define the mobility contrast $d=(\mu_p-\mu_n)/(\mu_p+\mu_n)$. Since $4\mu_n\mu_p=(\mu_n+\mu_p)^2-(\mu_p-\mu_n)^2$,

$$\frac{G_{\min}}{G_i}=\frac{2\sqrt{\mu_n\mu_p}}{\mu_n+\mu_p}=\sqrt{1-d^2}\simeq1-\frac{d^2}{2}.$$

The summed mobility thus fixes an upper limit to the flat-band floor, reached when $\mu_n=\mu_p$. For equal mobilities of 1 cm$^2$/Vs,

$$G_{\min}=(4.166\times10^{-6}\ \text{S/cm})(2.0\times10^{-6}\ \text{cm})=8.33\times10^{-12}\ \text{S},$$

or $1.2\times10^{11}$ ohm per square. For $\mu_p=1.8$ and $\mu_n=0.2$ cm$^2$/Vs the sum is the same, but $d=0.8$ and the ratio is $\sqrt{0.36}=0.60$. The floor drops to $5.0\times10^{-12}$ S, with $n=3n_i$ and $p=n_i/3$. The expansion would give 0.68, so at this contrast the square root should be kept.

May the film be treated as flat? The intrinsic Debye length $\sqrt{\epsilon V_T/(2qn_i)}$ is about 910 nm for a relative permittivity of 15. This is 45 times the thickness, so carriers at densities near $n_i$ cannot bend the bands appreciably across the film. Fixed charge can.

## First correction: a potential that varies

Let the potential be $u(z)=c+w(z)$. The shape $w$ is fixed by charges other than the mobile carriers, and the gate sets the offset $c$. With angle brackets for the average over the thickness,

$$G(c)=q n_i t\left[\mu_n e^{c}\langle e^{w}\rangle+\mu_p e^{-c}\langle e^{-w}\rangle\right].$$

This is the flat-band expression with $\mu_n$ replaced by $\mu_n\langle e^w\rangle$ and $\mu_p$ by $\mu_p\langle e^{-w}\rangle$. The same minimization gives

$$G_{\text{floor}}=G_{\min}\,F,\qquad F=\sqrt{\langle e^{w}\rangle\langle e^{-w}\rangle}.$$

The factor $F$ is never below one. At each depth the local conductivity is at least $2qn_i\sqrt{\mu_n\mu_p}$, and integration over depth preserves the inequality. Within this model no band bending takes the film below $G_{\min}$.

For a small variation write $w=\langle w\rangle+\delta$, where $\langle\delta\rangle=0$. Then

$$\langle e^{\pm w}\rangle=e^{\pm\langle w\rangle}\left(1+\tfrac12\langle\delta^2\rangle\pm\tfrac16\langle\delta^3\rangle+\dots\right).$$

In the product the prefactors cancel, and so do the cubic terms. What remains is $1+\langle\delta^2\rangle$ up to fourth order, and its square root is

$$F\simeq1+\tfrac12\langle\delta^2\rangle.$$

The first correction is half the variance of the potential, measured in units of $V_T$. There is no linear term because the gate has already chosen the best offset.

### Ionized acceptors

Take a uniform density $N_A$ of ionized acceptors, a gate at $z=t$ and zero field at the back surface $z=0$. In the depleted film the charge density is $-qN_A$. Poisson's equation for the potential $\phi$ reads $\phi''=qN_A/\epsilon$, and two integrations with $\phi'(0)=0$ give

$$w=b\,s^2,\qquad s=\frac zt,\qquad b=\frac{qN_At^2}{2\epsilon V_T}.$$

The averages needed are $\langle s^2\rangle=1/3$ and $\langle s^4\rangle=1/5$. The variance is $b^2(1/5-1/9)=4b^2/45$, so

$$F\simeq1+\frac{2b^2}{45}.$$

For $N_A=10^{17}$ cm$^{-3}$, $b=0.933$ and the correction is $2(0.870)/45=0.039$. The full averages also give 1.039. The floor rises by 4 %, to $8.7\times10^{-12}$ S for equal mobilities. The correction reaches 10 % at $b=1.5$, which for this thickness, permittivity and temperature means $N_A\approx1.6\times10^{17}$ cm$^{-3}$. Since $b\propto N_At^2$, doubling the thickness lowers that density fourfold.

### The opposite limit: strong bending

At $N_A=10^{18}$ cm$^{-3}$, $b=9.33$, and the small-$b$ formula would give 4.9. It is outside its range, and the averages must be expanded for large $b$ instead. In the first, substitute $s^2=1-y$, so that $ds=-dy/(2\sqrt{1-y})$:

$$\langle e^{w}\rangle=\int_0^1e^{bs^2}ds=\frac{e^{b}}{2}\int_0^1\frac{e^{-by}}{\sqrt{1-y}}\,dy.$$

The integrand is concentrated at small $y$, next to the gate. With $(1-y)^{-1/2}\simeq1+y/2$, and the upper limit moved to infinity at exponentially small relative cost,

$$\langle e^{w}\rangle\simeq\frac{e^b}{2b}\left(1+\frac1{2b}\right).$$

The second average is concentrated at the back surface. Extending its upper limit as well gives half a Gaussian integral:

$$\langle e^{-w}\rangle=\int_0^1e^{-bs^2}ds\simeq\frac12\sqrt{\frac{\pi}{b}}.$$

Together,

$$F\simeq\left[\frac{\sqrt\pi\,e^{b}}{4b^{3/2}}\left(1+\frac1{2b}\right)\right]^{1/2}.$$

At $b=9.333$, $e^b=1.13\times10^4$ and $b^{3/2}=28.5$. The leading term is $\sqrt{176}=13.3$, and the factor $1+1/(2b)=1.054$, which also stands under the root, raises it by $\sqrt{1.054}=1.027$ to 13.6. The full averages give 13.69. With the bulk densities of states used so far, the floor is then $1.1\times10^{-10}$ S for equal mobilities, fourteen times the flat-band value. This is a classical result, in which the electrons occupy a layer only about $t/2b=1.1$ nm thick. Confinement pushes them away from the surface and roughly halves the floor, as the section on surfaces shows.

The reason is geometric. To empty the back of the film of holes, the gate must raise the potential next to itself even further, and electrons collect there. At the best offset $\mu_n\langle n\rangle=\mu_p\langle p\rangle$, which gives

$$c=\tfrac12\ln\frac{\mu_p\langle e^{-w}\rangle}{\mu_n\langle e^{w}\rangle}.$$

For equal mobilities, $\langle e^{w}\rangle\approx640$ and $\langle e^{-w}\rangle\approx0.29$ give $c\approx-3.9$. The hole density at the back is about $6\times10^{14}$ cm$^{-3}$, and the electron density at the gate is about $3\times10^{15}$ cm$^{-3}$. Both are below 1 % of $N_A$, which justifies leaving mobile charge out of $w$. Solving Poisson's equation with the mobile charge included, and minimizing over the gate voltage, gives a factor of 13.67, lower by 0.1 %. The large-$b$ formula has an upper limit as well, because the carrier densities at the floor grow exponentially with $b$ and begin to screen the acceptors. For this film the fixed-shape factor is too high by 8 % at $2\times10^{18}$ cm$^{-3}$ (850 against 790), by a factor of 1.7 at $2.5\times10^{18}$ cm$^{-3}$ and by a factor of about 5 at $3\times10^{18}$ cm$^{-3}$, where the back of the film is no longer depleted.

## The same correction along the channel

A drain bias $V_D$ makes the Fermi potential vary along the channel, so the whole channel cannot sit at the minimum. Suppose that the film is flat across its thickness, that the gate holds the electrostatic potential constant along the channel, and that the contacts keep $np=n_i^2$ at both ends. There is then no drift, and with $x$ running from source to drain the current density is

$$J=q\frac{d}{dx}\left(D_nn-D_pp\right).$$

In steady state recombination removes electrons and holes in pairs, so $J$ is constant. The combination $D_nn-D_pp$ is therefore linear in $x$, whatever the recombination rate. Let $L$ be the channel length, $W$ its width and $v=V_D/V_T$. If $u_s$ is the value of $u$ at the source, its value at the drain is $u_s-v$. With $D=\mu V_T$ for each carrier, the magnitude of the current is

$$I=\frac WL q n_i tV_T\left[\mu_n\left(e^{u_s}-e^{u_s-v}\right)+\mu_p\left(e^{v-u_s}-e^{-u_s}\right)\right].$$

Put $u_s=u_m+v/2$. The first bracket becomes $e^{u_m}\,2\sinh(v/2)$ and the second $e^{-u_m}\,2\sinh(v/2)$. The gate sets $u_m$, and the minimization is the one already done:

$$I_{\min}=\frac WL\,G_{\min}\,2V_T\sinh\frac{V_D}{2V_T}.$$

Relative to the ohmic value $(W/L)G_{\min}V_D$, the factor is

$$\frac{\sinh(v/2)}{v/2}\simeq1+\frac{v^2}{24}.$$

This is again half a variance: a potential spread uniformly over a range $v$ has variance $v^2/12$. The correction reaches 10 % at $v=1.55$, or 40 mV at 300 K. The floor is thus a property of small drain bias.

At 0.1 V, $v=3.87$ and the first correction gives 1.62, while the full factor is 1.75. With $W/L=10$ and equal mobilities, the ohmic current of $8.3\times10^{-12}$ A becomes $1.46\times10^{-11}$ A. At 0.2 V the expansion is useless. For large $v$ the factor tends to $e^{v/2}/v$, which gives 6.2, and the minimum current is about $1.0\times10^{-10}$ A.

The assumption of a constant potential weakens as the bias grows. At 0.2 V the mobile charge at the ends would shift the potential by about 6 mV across a gate insulator of 100 nm of SiO$_2$. That is 0.22 of $V_T$, so the densities at the ends are uncertain by roughly 20 %. The shift grows roughly as $e^{v/2}$. At 0.3 V the same estimate gives about 40 mV, more than $V_T$, so it is no longer a small correction; with the shift fed back into the densities it is about 19 mV. Once the potential varies, the current also depends on recombination. For this insulator and equal mobilities the formula overestimates the minimum current by about 1 % without recombination and 10 % with fast recombination at 0.2 V, and by about 9 % and a factor of 1.5 at 0.3 V. It should not be used at 0.3 V or above.

Recombination does change which carrier brings the current. At the best gate voltage and without recombination, the two terms of $I$ are equal and electrons carry half. A numerical solution was made for $\mu_n=0.2$ and $\mu_p=1.8$ cm$^2$/Vs at 0.1 V, with a net recombination rate of $5\,(\mu_0V_Tn_i/L^2)(np/n_i^2-1)$ and $\mu_0=1$ cm$^2$/Vs. Electrons carry 90 % of the current at the source and 10 % at the drain, while the total agrees with the formula above.

## A correction from the surfaces

The bulk density of states ignores the two surfaces. If they act as hard walls, the levels of motion normal to the film are $E_j=\hbar^2\pi^2j^2/(2mt^2)$ with $j=1,2,\dots$ Define the thermal wavelength $\lambda=\sqrt{2\pi\hbar^2/(mkT)}$. Then $E_j/kT=aj^2$ with $a=\pi\lambda^2/(4t^2)$.

Each subband contributes an effective sheet density $mkT/(\pi\hbar^2)=2/\lambda^2$ times $e^{-aj^2}$, spin included. The bulk value for the same thickness is $N_ct=2t/\lambda^3$. The ratio of the two is

$$f=\frac{\lambda}{t}\sum_{j\ge1}e^{-aj^2}.$$

The sum over all integers, positive, negative and zero, is close to the integral $\sqrt{\pi/a}=2t/\lambda$. By Poisson summation the relative error is about $2e^{-\pi^2/a}$, which is negligible here. Removing the term $j=0$ and halving the rest leaves $t/\lambda-1/2$, so

$$f\simeq1-\frac{\lambda}{2t}.$$

Bulk behaviour is the leading order in $\lambda/t$, and the walls supply the first correction. For $m=0.54\,m_0$, $\lambda=5.86$ nm and $f=1-5.86/40=0.85$. If both bands are reduced by $f$, then $\sqrt{np}$ and the floor are reduced by $f$ as well, to about $7\times10^{-12}$ S for equal mobilities. With a quarter of that mass normal to the film and the bulk density held fixed, $f=0.71$. This correction lowers the floor, whereas band bending and drain bias raise it.

The simple form of $f$ holds for a flat film. At $N_A=10^{18}$ cm$^{-3}$ the classical electron layer at the gate is much thinner than $\lambda$, and the levels must be found in the bent potential. A numerical solution of the Schrödinger equation with hard walls and $m=0.54\,m_0$ leaves 0.31 of the classical electrons and 0.74 of the classical holes at the same offset. The floor is multiplied by $\sqrt{0.31\times0.74}=0.48$. It becomes 6.6 times $G_{\min}$ instead of 13.7 times, or $5.5\times10^{-11}$ S for equal mobilities. This value depends on the mass normal to the film: at fixed bulk density it is $2.8\times10^{-11}$ S for a quarter of that mass and $6.6\times10^{-11}$ S for $m_0$.

## Temperature and the gap

At fixed mobility and gap, the floor of a flat film follows $n_i\propto T^{3/2}e^{-E_g/2kT}$. From 300 K to 358 K (85 °C) the power contributes a factor of 1.30 and the exponential 9.0, together about 12. The equal-mobility floor becomes $9.8\times10^{-11}$ S.

An error in the gap acts through the same exponential. A gap smaller by 0.1 eV multiplies the floor by $e^{0.05/0.02585}=6.9$ at 300 K. Quoting the floor to more than one digit therefore has meaning only when $n_i$ is taken as given.

## Beside a real oxide

The parameters lie in the regime of tin monoxide, a p-type oxide with a small indirect gap. Roughly, the gap is 0.7 eV, the hole mobility in films is of order 1 cm$^2$/Vs, and the acceptor density is $10^{17}$ to $10^{18}$ cm$^{-3}$. The permittivity of 15 is also a rough value, and the single isotropic mass is a simplification for a layered crystal. Equal mobilities are a reference choice and not a property of the material. With equal mobilities and hard walls, the model floor at small drain bias runs from about $7\times10^{-12}$ to $5.5\times10^{-11}$ S over this range of acceptor density, so the doping matters more than the mobility ratio considered above. This holds for shallow acceptors that are fully ionized in the depleted film. At the floor the Fermi level at the back surface lies only about 0.25 eV above the valence edge, so deeper levels stay partly neutral: at $10^{18}$ cm$^{-3}$, with a level degeneracy of 4, the classical factor of 13.7 becomes 13.4, 8.0 and 1.8 for levels 0.1, 0.2 and 0.3 eV above $E_v$. The upper end is also steep in the doping, since the classical factor reaches about 100 at $1.5\times10^{18}$ cm$^{-3}$.

The fields needed are moderate. Depleting $10^{18}$ cm$^{-3}$ takes 0.32 µC/cm$^2$, which means 0.93 MV/cm and 9.3 V across 100 nm of SiO$_2$. That is well below the breakdown field of good SiO$_2$, roughly 10 MV/cm. The bands bend by 0.24 eV across the film, less than the gap, so the valence edge at one surface does not reach the conduction edge at the other. Direct interband tunnelling across the thickness is therefore excluded in this model; tunnelling through gap states or near the contacts is not.

One assumption that can easily fail in a real film is that all conduction runs through the bands. Suppose $10^{17}$ cm$^{-3}$ localized carriers move by hopping with mobility $\mu_h$. They match the intrinsic bands when $10^{17}\mu_h=1.3\times10^{13}\times2$ in the same units, that is, at $\mu_h=2.6\times10^{-4}$ cm$^2$/Vs. So small a mobility would already double the flat-band conductance at equal band mobilities. Trapped charge that varies with gate voltage, gate leakage and contact barriers are also left out. The value $8\times10^{-12}$ S is thus the scale set by the bands of a clean, flat film with equal mobilities at small drain bias, and not a prediction of a measured off-state. The numerical output below lists most of the values used, but not those for the doped film with hard walls; its floors for doped films are the classical ones.

## Calculated quantities

```
temperature: 300 K, kT/q = 25.85 mV
thickness: 20 nm = 2.0e-06 cm
given intrinsic density: 1.30e+13 cm^-3
gap (rough): 0.7 eV, both masses: 0.54 m0
effective density of states: 9.958e+18 cm^-3
intrinsic density from gap and masses: 1.313e+13 cm^-3
intrinsic sheet density n_i t: 2.60e+07 cm^-2
intrinsic conductivity, summed mobility 2: 4.166e-06 S/cm
intrinsic-point sheet conductance: 8.331e-12 S
sheet resistance at that point: 1.200e+11 ohm
floor, mu_n = mu_p = 1 cm2/Vs: 8.331e-12 S
floor, mu_n = 0.2, mu_p = 1.8 cm2/Vs: 4.999e-12 S
  ratio to intrinsic point: 0.600
  n/n_i at floor: 3.000
  p/n_i at floor: 0.333
film permittivity (rough): 15
intrinsic Debye length: 908 nm
acceptors 1e+17 cm^-3: b = 0.933
  floor factor, formula: 1.039
  floor factor, full Poisson: 1.039
  floor, equal mobilities: 8.658e-12 S
acceptors 1e+18 cm^-3: b = 9.333
  floor factor, formula: 13.686
  floor factor, full Poisson: 13.671
  floor, equal mobilities: 1.140e-10 S
band bending at 1e18 cm^-3: 0.241 eV
depletion charge at 1e18 cm^-3: 0.320 uC/cm2
largest field in film: 0.241 MV/cm
field in 100-nm SiO2 (eps 3.9): 0.928 MV/cm
gate voltage across SiO2: 9.28 V
drain bias 0.1 V: current factor 1.751
  ohmic current, W/L = 10: 8.331e-12 A
  minimum current: 1.459e-11 A
drain bias 0.2 V: current factor 6.183
  ohmic current, W/L = 10: 1.666e-11 A
  minimum current: 1.030e-10 A
electron share of current at source, test case: 0.904
electron share of current at drain, test case: 0.096
potential shift by mobile charge at 0.2 V: 5.77 mV
factor from 300 K to 358.15 K: 11.75
floor at 358.15 K, equal mobilities: 9.790e-11 S
factor for a gap 0.1 eV smaller: 6.92
thermal wavelength, mass 0.54: 5.86 nm
hard-wall density factor: 0.854
  with a quarter of the normal mass: 0.707
hopping mobility of 1e17 cm^-3 equal to bands: 2.60e-04 cm2/Vs
```
